# Energy Release in Steady Edge Delamination of a Stressed Film: test program

```python
"""Steady edge delamination of an equibiaxially stressed film.

Result under test: G = (1 - nu^2) sigma^2 h / (2 E), where
G = energy released per debonded area, sigma = bonded-film stress,
h = film thickness, E and nu = in-plane Young's modulus and Poisson ratio.
x = crack growth direction, y = along the front, z = film normal.
Finite-element work uses h = sigma = E = 1, so energies per area are
in units of sigma^2 h / E.  Energies come from displacement solutions.
"""
import numpy as np
from scipy.constants import e as electron_charge
from scipy.sparse import coo_matrix
from scipy.sparse.linalg import spsolve

# Rough GaN-on-silicon regime; toughness and growth stress are model choices.
E_film, nu_film = 300e9, 0.30
E_sub, nu_sub = 170e9, 0.22
thickness, wafer = 1000e-9, 1.0e-3
mismatch, cooling = 2.5e-6, 1000.0
toughness, growth_stress = 4.0, -400e6


def held_strain_energy(stiffness, strain, held):
    """Minimum energy density and stress with the listed strains held."""
    loose = [i for i in range(3) if i not in held]
    total = np.zeros(3)
    total[held] = strain
    if loose:
        rhs = -stiffness[np.ix_(loose, held)] @ total[held]
        total[loose] = np.linalg.solve(stiffness[np.ix_(loose, loose)], rhs)
    stress = stiffness @ total
    return 0.5 * total @ stress, stress


def normal_stiffness(E, nu, nu_normal, E_normal):
    compliance = np.array([[1, -nu, -nu_normal],
                           [-nu, 1, -nu_normal],
                           [-nu_normal, -nu_normal, E / E_normal]]) / E
    return np.linalg.inv(compliance)


def solve_release(points, quads, stiffness, prestress, fixed):
    """Energy released when a prestressed body of rectangles relaxes."""
    corners = points[quads]
    width = corners[:, 1, 0] - corners[:, 0, 0]
    height = corners[:, 3, 1] - corners[:, 0, 1]
    count = len(quads)
    ke, fe = np.zeros((count, 8, 8)), np.zeros((count, 8))
    weight = width * height / 4
    q = 1 / np.sqrt(3)
    for s in (-q, q):
        for t in (-q, q):
            ds = np.array([-(1 - t), 1 - t, 1 + t, -(1 + t)]) / 4
            dt = np.array([-(1 - s), -(1 + s), 1 + s, 1 - s]) / 4
            d1 = 2 * ds / width[:, None]
            d2 = 2 * dt / height[:, None]
            B = np.zeros((count, 3, 8))
            B[:, 0, 0::2], B[:, 1, 1::2] = d1, d2
            B[:, 2, 0::2], B[:, 2, 1::2] = d2, d1
            BT = np.swapaxes(B, 1, 2)
            ke += (BT @ stiffness @ B) * weight[:, None, None]
            fe -= (BT @ prestress[:, :, None])[:, :, 0] * weight[:, None]
    dofs = (2 * quads[:, :, None] + np.array([0, 1])).reshape(count, 8)
    size = 2 * len(points)
    rows = np.repeat(dofs, 8, axis=1).ravel()
    cols = np.tile(dofs, (1, 8)).ravel()
    K = coo_matrix((ke.ravel(), (rows, cols)), shape=(size, size)).tocsr()
    force = np.bincount(dofs.ravel(), fe.ravel(), minlength=size)
    free = np.setdiff1d(np.unique(dofs), fixed)
    u = np.zeros(size)
    u[free] = spsolve(K[free][:, free].tocsc(), force[free],
                      permc_spec="MMD_AT_PLUS_A")
    return 0.5 * force @ u, u


def make_quads(ids):
    return np.stack([ids[:-1, :-1], ids[1:, :-1],
                     ids[1:, 1:], ids[:-1, 1:]], axis=-1).reshape(-1, 4)


def stretched(length, first, growth=1.15):
    number = int(np.ceil(np.log(1 + length * (growth - 1) / first)
                         / np.log(growth)))
    steps = first * growth ** np.arange(number)
    return np.cumsum(steps * length / steps.sum())


def plane_strain(E, nu):
    return E / ((1 + nu) * (1 - 2 * nu)) * np.array(
        [[1 - nu, nu, 0], [nu, 1 - nu, 0], [0, 0, (1 - 2 * nu) / 2]])


def cross_section(crack, left, right, depth, core_end, sub_ratio, per_h=8):
    """Released energy and least mesh-point opening; film occupies x > 0.

    left = 0 makes x = 0 a symmetry plane of the substrate (a through-film
    crack); left > 0 continues the substrate beyond the film edge.
    """
    d = 1 / per_h
    start = -3 * per_h if left > 0 else 0
    core = np.arange(start, core_end * per_h + 1) / per_h
    x = np.r_[core, core[-1] + stretched(right, d)]
    if left > 0:
        x = np.r_[core[0] - stretched(left, d)[::-1], x]
    z = np.r_[-stretched(depth, d)[::-1], np.arange(per_h + 1) / per_h]
    nx, nz = len(x), len(z)
    face = int(np.argmin(abs(z)))
    ids = np.arange(nx * nz).reshape(nx, nz)
    X, Z = np.meshgrid(x, z, indexing="ij")
    points = np.r_[np.c_[X.ravel(), Z.ravel()], np.c_[x, np.zeros(nx)]]
    quads = make_quads(ids)
    centre = points[quads].mean(axis=1)
    keep = (centre[:, 1] < 0) | (centre[:, 0] > 0)
    quads, centre = quads[keep], centre[keep]
    film = centre[:, 1] > 0
    upper = quads[film]
    split = (upper % nz == face) & (x[upper // nz] < crack - 1e-9)
    quads[film] = np.where(split, nx * nz + upper // nz, upper)
    stiffness = np.where(film[:, None, None], plane_strain(1, nu_film),
                         plane_strain(sub_ratio, nu_sub))
    prestress = np.zeros((len(quads), 3))
    prestress[film, 0] = 1
    fixed = np.r_[2 * ids[:, 0], 2 * ids[:, 0] + 1,
                  2 * ids[0, :face + 1], 2 * ids[-1, :]]
    energy, u = solve_release(points, quads, stiffness, prestress, fixed)
    i = np.where((x > -1e-9) & (x < crack - 1e-9))[0]
    gap = u[2 * (nx * nz + i) + 1] - u[2 * ids[i, face] + 1]
    return energy, (gap.min() if len(i) else 0.0)


def strip_release(a, half_length, na, nl):
    """Detached membrane strip: clamped at its front, free at its ends."""
    x, y = np.linspace(0, a, na + 1), np.linspace(0, half_length, nl + 1)
    ids = np.arange(len(x) * len(y)).reshape(len(x), len(y))
    X, Y = np.meshgrid(x, y, indexing="ij")
    quads = make_quads(ids)
    D = np.array([[1, nu_film, 0], [nu_film, 1, 0],
                  [0, 0, (1 - nu_film) / 2]]) / (1 - nu_film**2)
    stiffness = np.broadcast_to(D, (len(quads), 3, 3))
    prestress = np.tile([1.0, 1.0, 0.0], (len(quads), 1))
    fixed = np.r_[2 * ids[-1], 2 * ids[-1] + 1, 2 * ids[:, 0] + 1]
    return solve_release(np.c_[X.ravel(), Y.ravel()], quads,
                         stiffness, prestress, fixed)[0]


def strip_G(a_over_L, na, nl):
    a, step = a_over_L, 0.02 * a_over_L
    return (strip_release(a + step, 0.5, na, nl)
            - strip_release(a - step, 0.5, na, nl)) / (2 * step * 0.5)


# Energy balance from three-dimensional elasticity with strains held.
strain = mismatch * cooling
C = normal_stiffness(E_film, nu_film, nu_film, E_film)
bonded, bonded_stress = held_strain_energy(C, strain, [0, 1])
loose, loose_stress = held_strain_energy(C, strain, [1])
sigma = bonded_stress[0]
G_energy = (bonded - loose) * thickness
G_formula = (1 - nu_film**2) * sigma**2 * thickness / (2 * E_film)
assert abs(sigma / (E_film * strain / (1 - nu_film)) - 1) < 1e-10
assert abs(loose_stress[1] / ((1 - nu_film) * sigma) - 1) < 1e-10
assert abs(G_energy / G_formula - 1) < 1e-10
# A different stiffness along the film normal must not matter.
C_other = normal_stiffness(E_film, nu_film, 0.2, 1.3 * E_film)
G_other = (held_strain_energy(C_other, strain, [0, 1])[0]
           - held_strain_energy(C_other, strain, [1])[0]) * thickness
assert abs(G_other / G_formula - 1) < 1e-10

# Actual interface crack, film edge on a continuing substrate.
steady = (1 - nu_film**2) / 2
ratio = E_sub / E_film


def edge_G(a, sub_ratio):
    d = 1 / 8
    high, gap = cross_section(a + d, 20, 20, 6, 8, sub_ratio)
    low, _ = cross_section(a - d, 20, 20, 6, 8, sub_ratio)
    return (high - low) / (2 * d), gap


G_crack, opening = edge_G(4, ratio)
G_stiff, _ = edge_G(4, 3.0)
G_half, G_one, G_two = [edge_G(a, ratio)[0] for a in (0.5, 1, 2)]
assert abs(G_crack / steady - 1) < 0.005
assert abs(G_stiff / steady - 1) < 0.005
assert abs(G_two / steady - 1) < 0.05
assert opening > 0

# The long front supplies the constraint; a short one loses it.
G_wide = strip_G(0.05, 12, 120)
G_wider = strip_G(0.025, 12, 240)
G_narrow = strip_G(3.0, 72, 12)
G_infinite = 2 * G_wider - G_wide
assert abs(G_infinite / steady - 1) < 0.005
assert abs(G_narrow / (1 - nu_film) - 1) < 0.005

# Debonds growing apart from a through-film crack on a deep substrate.
film_bar = E_film / (1 - nu_film**2)
sub_bar = E_sub / (1 - nu_sub**2)
slope_law = 2 * film_bar / (np.pi * sub_bar)


def opposed_excess(a, box, core_end, per_h):
    """Fractional excess of G over its steady value at debond length a."""
    high = cross_section(a + 0.5, 0, box, box, core_end, ratio, per_h)[0]
    low = cross_section(a - 0.5, 0, box, box, core_end, ratio, per_h)[0]
    return (high - low) / steady - 1


excess = {a: opposed_excess(a, 150, 16, 8) for a in (6, 12)}
excess.update({a: opposed_excess(a, 1500, 90, 4) for a in (30, 60)})
# Doubling the length removes the plain (h/a)^2 term.  A remaining
# (h/a)^2 ln(a/h) term makes short debonds a poor test of the 1/a law.
# Numerical error adds to the shortfall: the excess at 12h converges to
# about 7.7 %, and the coefficient from 6h and 12h to about 1.03.
slope_short = 2 * 12 * excess[12] - 6 * excess[6]
slope_long = 2 * 60 * excess[60] - 30 * excess[30]
assert abs(slope_long / slope_law - 1) < 0.06
assert abs(slope_long - slope_law) < abs(slope_short - slope_law)

# Through-film cracking: two symmetric halves, energy per cracked film area.
# At 32 cells per h this energy is still about 3 % below its converged value.
channel_coarse = 2 * cross_section(0, 0, 150, 150, 4, ratio, 16)[0]
channel = 2 * cross_section(0, 0, 150, 150, 4, ratio, 32)[0]
assert abs(channel / channel_coarse - 1) < 0.05
channel_ratio = channel / steady

# Finite wafer: minimize laminate energy over x stretch and x curvature.
arm = (wafer + thickness) / 2
laminate = np.array([
    [sub_bar * wafer + film_bar * thickness, film_bar * thickness * arm],
    [film_bar * thickness * arm, sub_bar * wafer**3 / 12
     + film_bar * (thickness * arm**2 + thickness**3 / 12)]])
# Scaling the curvature by the wafer thickness keeps the solve well posed.
scale = np.diag([1, 1 / wafer])
load = scale @ np.array([1, arm])
wafer_loss = (load @ np.linalg.solve(scale @ laminate @ scale, load)
              * film_bar * thickness)
wafer_law = 4 * film_bar * thickness / (sub_bar * wafer)
assert abs(wafer_loss / wafer_law - 1) < 0.02

# Critical thickness from the energy density, checked against its formula.
critical = toughness / (bonded - loose)
critical_formula = (2 * E_film * toughness
                    / ((1 - nu_film**2) * sigma**2))
assert abs(critical / critical_formula - 1) < 1e-10


def energy_at(new_strain):
    return (held_strain_energy(C, new_strain, [0, 1])[0]
            - held_strain_energy(C, new_strain, [1])[0]) * thickness


G_mismatch = energy_at(1.1 * strain)
net_stress = sigma + growth_stress
G_growth = energy_at(net_stress * (1 - nu_film) / E_film)

print(f"film modulus: {E_film/1e9:.0f} GPa; Poisson ratio: {nu_film:.2f}")
print(f"substrate modulus: {E_sub/1e9:.0f} GPa; ratio: {nu_sub:.2f}")
print(f"film thickness: {thickness*1e9:.0f} nm")
print(f"wafer thickness: {wafer*1e3:.1f} mm")
print(f"expansion mismatch: {mismatch:.2e} 1/K")
print(f"cooling interval: {cooling:.0f} K")
print(f"elastic mismatch strain: {strain:.5f}")
print(f"bonded stress: {sigma/1e6:.1f} MPa")
print(f"stress along front after debonding: {loose_stress[1]/1e6:.1f} MPa")
print(f"bonded energy: {bonded*thickness:.4f} J/m2")
print(f"energy left after debonding: {loose*thickness:.4f} J/m2")
print(f"steady G, energy difference: {G_energy:.4f} J/m2")
print(f"steady G, formula: {G_formula:.4f} J/m2")
print(f"steady G: {G_energy/electron_charge*1e-18:.3f} eV/nm2")
print(f"chosen interface toughness: {toughness:.2f} J/m2")
print(f"critical thickness: {critical*1e9:.0f} nm")
print("Dimensionless G below is in sigma^2 h/E")
print(f"formula G: {steady:.5f}")
print(f"crack FEM G, example substrate, a=4h: {G_crack:.5f}")
print(f"crack FEM G, substrate modulus 3E, a=4h: {G_stiff:.5f}")
print(f"edge G/steady at a=0.5h: {G_half/steady:.3f}")
print(f"edge G/steady at a=1h: {G_one/steady:.3f}")
print(f"edge G/steady at a=2h: {G_two/steady:.3f}")
print(f"smallest opening at mesh points, a=4.125h: {opening:.4f} sigma h/E")
print(f"strip G at a/L=0.05: {G_wide:.5f}")
print(f"strip G at a/L=0.025: {G_wider:.5f}")
print(f"strip G extrapolated to a/L=0: {G_infinite:.5f}")
print(f"strip G at a/L=3: {G_narrow:.5f}")
print(f"full in-plane release: {1-nu_film:.5f}")
for a in (6, 12, 30, 60):
    print(f"opposed debonds, excess G at a={a}h: {100*excess[a]:.2f} %")
print(f"coefficient of h/a from 6h and 12h: {slope_short:.3f}")
print(f"coefficient of h/a from 30h and 60h: {slope_long:.3f}")
print(f"coefficient of h/a, line-force law: {slope_law:.3f}")
print(f"finite-wafer loss of G: {100*wafer_loss:.3f} %")
print(f"finite-wafer loss, thin-film law: {100*wafer_law:.3f} %")
print(f"G if mismatch is 10 % larger: {G_mismatch:.4f} J/m2")
print(f"assumed growth stress: {growth_stress/1e6:.0f} MPa")
print(f"net stress with growth stress: {net_stress/1e6:.1f} MPa")
print(f"G with growth stress: {G_growth:.4f} J/m2")
print(f"through-crack G, 16 cells per h: {channel_coarse:.4f}")
print(f"through-crack G, 32 cells per h: {channel:.4f}")
print(f"through-crack G / delamination G: {channel_ratio:.2f}")
print(f"through-crack G: {channel_ratio*G_energy:.2f} J/m2")
print(f"through-crack thickness at same toughness: "
      f"{critical/channel_ratio*1e9:.0f} nm")
print("checks complete")
```

Printed output:

```
film modulus: 300 GPa; Poisson ratio: 0.30
substrate modulus: 170 GPa; ratio: 0.22
film thickness: 1000 nm
wafer thickness: 1.0 mm
expansion mismatch: 2.50e-06 1/K
cooling interval: 1000 K
elastic mismatch strain: 0.00250
bonded stress: 1071.4 MPa
stress along front after debonding: 750.0 MPa
bonded energy: 2.6786 J/m2
energy left after debonding: 0.9375 J/m2
steady G, energy difference: 1.7411 J/m2
steady G, formula: 1.7411 J/m2
steady G: 10.867 eV/nm2
chosen interface toughness: 4.00 J/m2
critical thickness: 2297 nm
Dimensionless G below is in sigma^2 h/E
formula G: 0.45500
crack FEM G, example substrate, a=4h: 0.45409
crack FEM G, substrate modulus 3E, a=4h: 0.45495
edge G/steady at a=0.5h: 0.989
edge G/steady at a=1h: 0.999
edge G/steady at a=2h: 0.999
smallest opening at mesh points, a=4.125h: 0.4136 sigma h/E
strip G at a/L=0.05: 0.50565
strip G at a/L=0.025: 0.48032
strip G extrapolated to a/L=0: 0.45500
strip G at a/L=3: 0.69980
full in-plane release: 0.70000
opposed debonds, excess G at a=6h: 13.27 %
opposed debonds, excess G at a=12h: 7.29 %
opposed debonds, excess G at a=30h: 3.43 %
opposed debonds, excess G at a=60h: 1.79 %
coefficient of h/a from 6h and 12h: 0.953
coefficient of h/a from 30h and 60h: 1.122
coefficient of h/a, line-force law: 1.175
finite-wafer loss of G: 0.734 %
finite-wafer loss, thin-film law: 0.738 %
G if mismatch is 10 % larger: 2.1067 J/m2
assumed growth stress: -400 MPa
net stress with growth stress: 671.4 MPa
G with growth stress: 0.6837 J/m2
through-crack G, 16 cells per h: 2.2619
through-crack G, 32 cells per h: 2.3121
through-crack G / delamination G: 5.08
through-crack G: 8.85 J/m2
through-crack thickness at same toughness: 452 nm
checks complete
```
